**Signs and factors used throughout.** The electron gas is uniform, with mass $m$ and a parabolic band. The energy of the added electron is $\xi=E-E_F$, with $\xi$ and $k_BT$ small compared with $E_F$. The self-energy $\Sigma$ is retarded, so $\mathrm{Im}\,\Sigma<0$. Its variation across the peak is left out (quasiparticle weight 1). The spectral peak is then a Lorentzian of full width at half maximum

$$\Gamma=2|\mathrm{Im}\,\Sigma|=\hbar/\tau ,$$

where $\tau$ is the decay time of a population, not of an amplitude. $N_0$ is the density of states per volume at $E_F$ for both spins.

### 1. Beside "$|\mathrm{Im}\,\Sigma|\propto\xi^2+(\pi k_BT)^2$": where does the $\pi^2$ come from?

**Problem.** An electron loses energy by creating an electron–hole pair. Take matrix elements and densities of states as constant. Find how the linewidth depends on $\xi$ and $T$.

**Solution.** Measure energies in units of $k_BT$: $a=\xi/k_BT$, and $x$ is the energy given to the pair. Let $f(x)=1/(e^x+1)$ and $n(x)=1/(e^x-1)$. Since $f(y)[1-f(y+x)]=[f(y)-f(y+x)][1+n(x)]$, the pair weight is

$$\int dy\,f(y)[1-f(y+x)]=x\,[1+n(x)] .$$

The reverse process has weight $x\,n(x)$. The width of a fermion line is the *sum* of the rates for leaving the state and for filling it:

$$J(a)=\int_{-\infty}^{\infty}\!dx\,x\big\{[1+n(x)][1-f(a-x)]+n(x)f(a-x)\big\}=\int_{-\infty}^{\infty}\!dx\,x\,[n(x)+f(x-a)] .$$

Differentiate instead of integrating. Because $-f'$ is even and normalised, $dJ/da=a$. At $a=0$ the bracket is $1/\sinh x$, and $\int x\,dx/\sinh x=\pi^2/2$. Hence

$$J=\tfrac12(a^2+\pi^2)\quad\Rightarrow\quad|\mathrm{Im}\,\Sigma|\propto\xi^2+(\pi k_BT)^2 .$$

The integrands for leaving and filling have the ratio $e^a$ at every $x$, so leaving alone gives $[1-f(a)]J$. Whoever counts only that process finds half the width at $\xi=0$.

### 2. Beside "by the golden rule": which response function enters?

**Problem.** At $T=0$, write the decay rate through the screened interaction $W=v_q/(1+v_q\Pi)$, where $\Pi$ is minus the retarded density response of free electrons. Find $\mathrm{Im}\,\Pi$ in three dimensions at low frequency. Exchange scattering is left out.

**Solution.** For a transfer $\hbar\mathbf q,\hbar\omega$ with $\omega>0$,

$$\mathrm{Im}\,\Pi=\frac{\pi}{V}\sum_{\mathbf p\sigma}(f_{\mathbf p}-f_{\mathbf p+\mathbf q})\,\delta(\hbar\omega-\varepsilon_{\mathbf p+\mathbf q}+\varepsilon_{\mathbf p}).$$

At $T=0$ the difference equals $f_{\mathbf p}(1-f_{\mathbf p+\mathbf q})$, which is the golden-rule factor for the pair. With $|W|^2\,\mathrm{Im}\,\Pi=-\mathrm{Im}\,W$, in $d$ dimensions,

$$\frac1\tau=\frac2\hbar\int\!\frac{d^dq}{(2\pi)^d}\,[-\mathrm{Im}\,W(q,\omega)],\qquad 0<\hbar\omega<\xi ,$$

where $\hbar\omega$ is the energy lost by the electron when it gives up $\hbar\mathbf q$.

In three dimensions the delta function fixes the component $p_z$ along $\mathbf q$. What remains is the area between two discs, $\pi[(p_z+q)^2-p_z^2]=2\pi m\omega/\hbar$. The radius $k_F$ has dropped out. Including the Jacobian $m/\hbar^2q$,

$$\mathrm{Im}\,\Pi=\frac{m^2\omega}{2\pi\hbar^3q}=\frac{\pi}{2}N_0\frac{\omega}{v_Fq},\qquad N_0=\frac{mk_F}{\pi^2\hbar^2},$$

for $\omega<v_Fq\,(1-q/2k_F)$. So the linear law holds up to $q=2k_F$ as $\omega\to0$, and not just at small $q$.

### 3. Beside "one obtains": the Quinn–Ferrell coefficient

**Problem.** Evaluate the rate in three dimensions to leading order in $\xi/E_F$, then take the high-density limit.

**Solution.** With $\theta$ the angle between $\mathbf k$ and $\mathbf q$, and $k\to k_F$, energy conservation reads $\omega=v_Fq\cos\theta-\hbar q^2/2m$. Thus $d\cos\theta=d\omega/v_Fq$, and $q$ runs to $2k_F$. The factor $q^2$ of the volume element is cancelled by $1/q$ from the angle and $1/q$ from $\mathrm{Im}\,\Pi$:

$$\frac1\tau=\frac{N_0\,\xi^2}{8\pi\hbar^3v_F^2}\int_0^{2k_F}\!dq\,W(q,0)^2 .$$

At high density the screening is of Thomas–Fermi form,

$$W(q,0)=\frac1{N_0}\frac{\kappa^2}{q^2+\kappa^2},\qquad \kappa^2=\frac{e^2N_0}{\varepsilon_0}=\frac{3\omega_p^2}{v_F^2},$$

and $\kappa\ll2k_F$ lets the upper limit go to infinity. The static $W$ requires $\xi\ll\hbar v_F\kappa=\sqrt3\,\hbar\omega_p$. The integral is $\pi\kappa/(4N_0^2)$. Inserting $N_0$, $mv_F^2=2E_F$ and $\kappa/k_F=\sqrt3\,\hbar\omega_p/2E_F$ gives

$$\boxed{\frac1\tau=\frac{\sqrt3\,\pi^2}{128}\,\omega_p\left(\frac{E-E_F}{E_F}\right)^2}$$

The plasma frequency appears although no plasmon is emitted: it stands for the screening wave number $\kappa$.

### 4. Beside "in two dimensions there is an extra logarithm"

**Problem.** Repeat the count in two dimensions for transfers $q<q_c$. Here $q_c$ is small compared with $k_F$ and with the screening wave number, and $\xi<\hbar v_Fq_c$.

**Solution.** Now $N_0=m/\pi\hbar^2$, and strong screening means $v_qN_0\gg1$, so $W=1/\Pi$. At small $q$ energy conservation is $\omega=v_Fq\cos\theta$. The angular average over the Fermi circle gives

$$\Pi=N_0(1+i\cot\theta),\qquad -\mathrm{Im}\,W=\frac{\sin\theta\cos\theta}{N_0}.$$

Integrate in polar coordinates over both signs of $\theta$, with $0<v_Fq\cos\theta<\xi/\hbar$. For $q<\xi/\hbar v_F$ every forward angle is allowed. Beyond that, the angular integral falls as $1/q^2$ and leaves $\int dq/q$:

$$\frac1{\tau_<}=\frac{\xi^2}{4\pi\hbar E_F}\left[\ln\frac{E_F}{\xi}+\ln\frac{2q_c}{k_F}+\frac12\right].$$

One power of $q$ fewer in the volume element has produced the logarithm. Larger transfers add positive terms, so $1/(\tau\xi^2)$ grows without bound as $\xi\to0$. The coefficient above belongs to $q<q_c$, not to the whole rate.

### 5. Beside "or, in practical units"

**Problem.** Express the three-dimensional lifetime through $r_s$, defined by $4\pi(r_sa_0)^3/3=1/n$, for the bare electron mass.

**Solution.** With the Hartree energy $E_h$,

$$\hbar\omega_p=\sqrt3\,r_s^{-3/2}E_h,\qquad E_F=\tfrac12\left(\tfrac{9\pi}4\right)^{2/3}r_s^{-2}E_h .$$

The rate thus scales as $r_s^{-3/2}\,r_s^{4}=r_s^{5/2}$, and

$$\tau=\frac{32}{3\pi^2}\left(\frac{9\pi}{4}\right)^{4/3}\frac{\hbar E_h}{r_s^{5/2}\,\xi^2}.$$

The constant is 263 eV² fs, so $\tau$ is this number times $r_s^{-5/2}\xi^{-2}$ in fs, with $\xi$ in eV. At fixed $\xi$ a dilute gas has the shorter lifetime, since its smaller $E_F$ makes $\xi/E_F$ larger.

### 6. Beside "valid for $r_s\ll1$": what changes first?

**Problem.** Keep the random-phase approximation and the order $\xi^2$, but drop the high-density limit. Find the factor $g$ by which the rate in the box must be multiplied.

**Solution.** The small parameter is

$$\eta=\frac{\kappa}{2k_F},\qquad\eta^2=\frac1\pi\left(\frac4{9\pi}\right)^{1/3}r_s .$$

Two steps of problem 3 need repair: the upper limit stays at $2k_F$, and $\Pi(q,0)=N_0F(x)$ with $x=q/2k_F$ replaces $N_0$. To get $F$, set $s=\omega/v_Fq$. For $x<1$ and $1-x<s<1+x$ one of the two discs is absent, so $\mathrm{Im}\,\Pi=\pi N_0[1-(s-x)^2]/8x$. The Kramers–Kronig relation then yields

$$F(x)=\frac2\pi\int_0^\infty\frac{ds}{s}\frac{\mathrm{Im}\,\Pi}{N_0}=\frac12+\frac{1-x^2}{4x}\ln\frac{1+x}{1-x},$$

and therefore

$$g=\frac4\pi\,\eta^3\int_0^1\frac{dx}{[x^2+\eta^2F(x)]^2}=1+\frac{\eta^2}{6}-\frac{4\eta^3}{3\pi}+\dots$$

The $\eta^2$ term comes from $F\simeq1-x^2/3$: screening weakens at finite $q$, and scattering grows. The $\eta^3$ term is the missing tail beyond $2k_F$. The two corrections have opposite signs.

With $F=1$ the integral is elementary:

$$g_{TF}=\frac2\pi\left[\arctan\frac1\eta+\frac{\eta}{1+\eta^2}\right].$$

### 7. Beside "for potassium": the formula outside its limit

**Problem.** Represent K by a uniform electron gas with $r_s=4.86$ and the bare electron mass. Find the lifetime and linewidth at $\xi=0.2$ eV, first from the box and then with $g$. Add the width at 300 K.

**Solution.** The model has $E_F=2.12$ eV and $\hbar\omega_p=4.40$ eV, so $\xi/E_F=0.0943$. The density parameter is $\eta=0.898$, which is not small.

| Level of the calculation | Factor on the rate | $\tau$ (fs) | $\hbar/\tau$ (meV) |
|---|---|---|---|
| High-density formula | 1 | 126 | 5.22 |
| Cutoff at $2k_F$, $F=1$ | 0.851 | 148 | 4.44 |
| Cutoff at $2k_F$, full $F(x)$ | 0.953 | 132 | 4.98 |

The cutoff alone lowers the rate, and the weaker screening at large $q$ restores most of the loss. The high-density formula therefore lies within a tenth of the full $\xi^2$ coefficient, although its condition $\eta\ll1$ is violated. The agreement is a compensation. It tests the high-density step, not the random-phase approximation, which all three rows share.

For the temperature, problem 1 applies: to leading order the momentum integral does not depend on $\omega$, so $\xi^2$ is replaced by $\xi^2+(\pi k_BT)^2$. At 300 K, $\pi k_BT=81.2 meV$, and the width in the last row rises from 4.98 meV to 5.80 meV.